# Finding an ion's pointer states from purity data

The predictability sieve ranks pure initial states by how much purity $\mathcal P=\mathrm{Tr}\,\rho^2$ they lose to the environment. Those that lose least are the **pointer states**. Here we derive the sieve for the axial mode of a trapped $^{40}\mathrm{Ca}^+$ ion and then run it backwards, inferring the noise strength, the pointer width and the trap frequency from five purities.

## Model and data

We take the mode to be harmonic, $H=p^2/2m+m\omega^2x^2/2$, with $m$ = 39.96 amu. We assume no friction and a Gaussian white force noise of zero mean, $\langle F(t)F(t')\rangle=2D\,\delta(t-t')$. The noise-averaged state obeys

$$\dot\rho=-\frac{i}{\hbar}[H,\rho]-\frac{D}{\hbar^2}[x,[x,\rho]].\tag{1}$$

The last term raises $\langle p^2\rangle$ at the rate $2D$, and hence the energy at the rate $D/m$. Define the heating rate in quanta per unit time, the ground-state width and the lowering operator by

$$\gamma=\frac{D}{\hbar m\omega},\qquad \sigma_0^2=\frac{\hbar}{2m\omega},\qquad a=\frac{x+ip/m\omega}{2\sigma_0}.$$

Each run starts in a pure Gaussian state with $\mathrm{Var}\,x=\sigma^2$, $\mathrm{Var}\,p=\hbar^2/4\sigma^2$ and no $x$–$p$ covariance. The purity is read after $t$ = 2.0 ms. The values below are made for the exercise. Each purity has an independent standard error $\varepsilon$ = 0.01, rounding included. We treat $t$ as free of error and return to the width calibration at the end.

| Initial width $\sigma$ (nm) | Purity $\mathcal P$ |
|---|---|
| 4.0 | 0.70 |
| 6.5 | 0.81 |
| 10.0 | 0.87 |
| 16.0 | 0.81 |
| 25.0 | 0.71 |

**Problem.** Find $D$, $\omega$, $\gamma$ and the width that preserves the most purity, each with its error.

## The sieve

In $\dot{\mathcal P}=2\,\mathrm{Tr}(\rho\dot\rho)$ the Hamiltonian term vanishes by cyclicity of the trace. Expanding the double commutator leaves

$$\dot{\mathcal P}=-\frac{4D}{\hbar^2}\left[\mathrm{Tr}(\rho^2x^2)-\mathrm{Tr}(\rho x\rho x)\right]=-\frac{4D}{\hbar^2}\,\mathrm{Var}\,x,\tag{2}$$

where the last form holds for a pure state $\psi$.

At a single instant, (2) favours narrow states. The trap, however, turns momentum spread into position spread. To first order in $D$ we evaluate (2) along the noiseless motion, $x(t)=x\cos\omega t+(p/m\omega)\sin\omega t$. Over one period $\cos^2\omega t$ and $\sin^2\omega t$ average to $1/2$ and the cross term to zero, so the mean loss rate is

$$\Gamma=\frac{2D}{\hbar^2}\left[\mathrm{Var}\,x+\frac{\mathrm{Var}\,p}{m^2\omega^2}\right]=2\gamma\left[1+2\,\big\|(a-\langle a\rangle)\psi\big\|^2\right].\tag{3}$$

The second form uses $x^2+p^2/m^2\omega^2=2\sigma_0^2(2a^\dagger a+1)$ with the mean values subtracted.

Thus $\Gamma\ge2\gamma$, with equality if and only if $\psi$ is an eigenstate of $a$. **The pointer states are the coherent states.** They have $\mathrm{Var}\,x=\hbar/2m\omega$ and lose purity at the rate $2\gamma$, whatever their amplitude.

## Purity after a finite wait

For the fit we solve (1) to all orders in $D$. In terms of the Wigner function $W$, it describes a phase-space rotation plus the momentum diffusion $D\,\partial_p^2W$, so a Gaussian stays Gaussian.

Let $V$ be the covariance matrix of $X=x/\sigma_0$ and $Y=p/m\omega\sigma_0$. The Gaussian integral $\mathcal P=2\pi\hbar\int W^2\,dx\,dp$ gives $\mathcal P=(\det V)^{-1/2}$.

Diffusion adds variance to $Y$ at the rate $4\gamma$. In the frame rotating with the oscillator, which leaves the determinant unchanged, the $Y$ axis at time $\tau$ points along $(-\sin\omega\tau,\cos\omega\tau)$. With $u=\sigma^2/\sigma_0^2$,

$$V=\begin{pmatrix}u&0\\0&1/u\end{pmatrix}+4\gamma\int_0^t\begin{pmatrix}\sin^2\omega\tau&-\sin\omega\tau\cos\omega\tau\\-\sin\omega\tau\cos\omega\tau&\cos^2\omega\tau\end{pmatrix}d\tau,$$

and therefore

$$\det V=1+2\gamma t\left(u+\frac1u\right)+4\gamma^2t^2+\frac{\gamma}{\omega}\left(u-\frac1u\right)\sin2\omega t-\frac{4\gamma^2}{\omega^2}\sin^2\omega t.\tag{4}$$

The fourth term is at most $1/(2\omega t)$ of the second in magnitude, and the fifth is at most $1/(\omega t)^2$ of the third. For $\omega t\ge2$, these two oscillating terms together change the determinant by a fraction below $1/(2\omega t)$. We drop them and check this bound after the fit. The remainder factorises:

$$\mathcal P^{-2}=(1+A\sigma^2)\left(1+\frac{B}{\sigma^2}\right),\qquad A=\frac{4Dt}{\hbar^2},\quad B=\frac{Dt}{m^2\omega^2}.\tag{5}$$

The purity is greatest where $A\sigma^2+B/\sigma^2$ is least, at $\sigma=(B/A)^{1/4}=\sigma_0$. There $\mathcal P=1/(1+2\gamma t)$, whose initial slope reproduces (3). Within this Gaussian family, the coherent state also wins after a finite wait.

## Inversion

We minimise $\chi^2=\sum_i r_i^2/\varepsilon^2$, where $r_i$ is the $i$th tabulated purity minus the prediction of (5). The fit parameters are $\theta=(\ln A,\ln B)$, with $A$ and $B$ in fixed units. Differentiating (5) gives the $5\times2$ Jacobian $J$:

$$J_{iA}=-\frac{\mathcal P_i}{2}\,\frac{A\sigma_i^2}{1+A\sigma_i^2},\qquad J_{iB}=-\frac{\mathcal P_i}{2}\,\frac{B}{\sigma_i^2+B}.$$

The ratio $J_{iA}/J_{iB}$ increases strictly with $\sigma_i$. Wide states therefore weigh more on $A$ and narrow states more on $B$, and two distinct widths suffice to make $J^{\mathsf T}J$ invertible.

Minimising the linearised sum $|r-J\,\Delta\theta|^2$ gives the Gauss–Newton step

$$\Delta\theta=(J^{\mathsf T}J)^{-1}J^{\mathsf T}r.\tag{6}$$

For starting values, set the second factor of (5) to one for the widest state, and the first factor to one for the narrowest. Iterating (6) converges to

- $A$ = 0.00155 nm⁻²,
- $B$ = 16.5 nm²,

with $\chi^2$ = 3.9 for three degrees of freedom. The definitions in (5) then give

$$D=\frac{\hbar^2A}{4t},\qquad \omega=\frac{\hbar}{2m}\sqrt{\frac AB},\qquad \gamma=\frac{\sqrt{AB}}{2t},\qquad \sigma_0=\left(\frac BA\right)^{1/4}.\tag{7}$$

With this $\omega$, the bound $1/(2\omega t)$ is 3.2 × 10⁻⁵, less than a hundredth of $\varepsilon$.

## How the errors carry through

To first order, errors $\delta\mathcal P$ in the data shift the fit by $\delta\theta=(J^{\mathsf T}J)^{-1}J^{\mathsf T}\delta\mathcal P$, as in (6). Independence means $\langle\delta\mathcal P_i\,\delta\mathcal P_j\rangle=\varepsilon^2\delta_{ij}$, so the parameter covariance is

$$C=\langle\delta\theta\,\delta\theta^{\mathsf T}\rangle=\varepsilon^2(J^{\mathsf T}J)^{-1}.$$

At the fit, $\sqrt{C_{AA}}$ = 0.047 and $\sqrt{C_{BB}}$ = 0.047, with correlation coefficient −0.26. The correlation is negative because raising either parameter lowers every purity, so an excess in one is partly offset by a deficit in the other.

Each quantity in (7) has the form $q\propto A^kB^l$. Hence $\delta q/q=k\,\delta\theta_A+l\,\delta\theta_B$, and

$$\frac{\mathrm{Var}\,q}{q^2}=k^2C_{AA}+2kl\,C_{AB}+l^2C_{BB}.\tag{8}$$

| Quantity | $(k,l)$ | Inferred value | Relative standard error |
|---|---|---|---|
| $D$ | $(1,0)$ | 2.15 × 10⁻⁵¹ kg² m² s⁻³ | 4.7% |
| $\omega/2\pi$ | $(1/2,-1/2)$ | 1.23 MHz | 3.7% |
| $\gamma$ | $(1/2,1/2)$ | 39.9 s⁻¹ | 2.9% |
| $\sigma_0$ | $(-1/4,1/4)$ | 10.2 nm | 1.9% |

By (8), the negative correlation reduces the error of $\gamma$ and enlarges those of $\omega$ and $\sigma_0$.

## Calibration and cross-check

Suppose all quoted widths are too large by a common factor $\lambda$. Equation (5) returns the same purities with $A/\lambda^2$ and $\lambda^2B$, so the residuals cannot reveal the mistake. The inferred $\sigma_0$ is multiplied by $\lambda$, both $D$ and $\omega$ by $\lambda^{-2}$, and $\gamma$ is unchanged.

Take a calibration uncertainty of 1.0%, independent of the purity errors. Adding in quadrature raises the relative errors to 5.2% for $D$, 4.2% for $\omega$ and 2.1% for $\sigma_0$.

A separate reading of the trap frequency, also made for the exercise and treated as free of error, gives 1.200 MHz. It implies a coherent-state width of 10.27 nm. The purity data, fitted without that reading, put the best-preserved width at 10.16 ± 0.22 nm. The two agree within one standard error.

Finally, (3) turns the inferred $\gamma$ into predictions that are independent of the width calibration. A coherent state initially loses purity at 80 ± 2 s⁻¹. A number state $|n\rangle$ has $\langle a\rangle=0$ and $\|a\psi\|^2=n$, so it loses purity $2n+1$ times as fast.